# Cell ratio and pull-up ratio of the 6T cell

Dear colleague,

Your SRAM cell has to meet two opposite demands through the same access transistors. A read must leave a stored 0 low, and a write must pull a stored 1 down. For square-law transistors each demand becomes a bound on a ratio of transistor strengths. Below I derive both bounds twice, first from terminal currents and then from the voltage along the channel.

## The cell and the two levels

Call the storage nodes A and B. Inverter 1 drives A and has pull-down D1 and pull-up P1. Inverter 2 drives B and has D2 and P2. Access transistors X1 and X2 connect A and B to their bitlines. The two halves are identical. All voltages are measured from ground.

Each transistor has a strength $\beta=\mu C W/L$, where $\mu$ is the mobility, $C$ the gate capacitance per area, $W$ the width and $L$ the length. The cell ratio and the pull-up ratio are

$$r=\frac{\beta_D}{\beta_X},\qquad p=\frac{\beta_P}{\beta_X}.$$

All n-channel devices share the threshold $V_{Tn}>0$, and the p-channel threshold has magnitude $|V_{Tp}|>0$. Two abbreviations save much writing:

$$u=V_{DD}-V_{Tn},\qquad w=V_{DD}-|V_{Tp}|.$$

I take $V_{DD}>2V_{Tn}$ and $V_{DD}>V_{Tn}+|V_{Tp}|$. A device carries no current when its gate drive is at or below threshold. The wordline and any high bitline sit at $V_{DD}$.

**Read.** Let A hold 0 and B hold 1, with both bitlines high. X1 lifts A while D1 holds it down. With B at $V_{DD}$, P1 is off, and A rises from 0 to the level $V_{\rm read}$ at which X1 and D1 carry equal currents. If

$$V_{\rm read}\le V_{Tn},$$

D2 stays off during the whole rise. Nothing then discharges B, so B stays at $V_{DD}$ and the stored bit survives.

**Write.** Let A hold 1 and B hold 0. The bitline of A is pulled to 0, and that of B is high. X1 pulls A down against P1. The pull-up current is largest when the gate of P1, which is node B, is at 0. Define $V_{\rm write}$ as the level of A at which X1 balances P1 in that worst case. A higher B weakens P1, and D1 can only help to pull A down, so A settles at or below $V_{\rm write}$.

The level to beat is the trip point $V_M$ of inverter 2, where its input and output are equal. There both of its transistors are saturated, because each drain-source voltage exceeds the gate overdrive. Equal currents mean $\beta_D(V_M-V_{Tn})^2=\beta_P(w-V_M)^2$, hence

$$V_M=\frac{w+kV_{Tn}}{1+k},\qquad k=\sqrt{\frac{r}{p}}.$$

This is a weighted mean of $w$ and $V_{Tn}$, and $w>V_{Tn}$, so $V_M>V_{Tn}$.

Suppose $V_{\rm write}<V_M$. Once A is below $V_M$, P2 is stronger and D2 weaker than at the trip point, and X2 also pulls B up. B therefore settles above $V_M$, and the settled cell has A below B. When the wordline falls, this order persists. At equal node voltages the identical inverters would feed equal currents into equal node capacitances, while the bitlines can only push A down relative to B. The new bit is stored.

What remains is to find the two levels and turn them into bounds on $r$ and $p$.

## First derivation: terminal currents

The square law gives a transistor with overdrive $v_o$ and drain-source voltage $v_d$ the current

$$I=\beta\left(v_ov_d-\tfrac12v_d^2\right)\ \ (v_d\le v_o),\qquad I=\tfrac12\beta v_o^2\ \ (v_d\ge v_o).$$

The first form is the linear region, the second saturation. For the p-channel device the same forms hold with magnitudes.

### Read level

Let A sit at $V$. The gate of D1 is at $V_{DD}$, so its overdrive is $u$ and its drain-source voltage is $V$. The gate and drain of X1 are both at $V_{DD}$, and its source is at $V$. Its overdrive is $u-V$, which is smaller than its drain-source voltage $V_{DD}-V$, so X1 is saturated. With D1 in the linear region the balance reads

$$\beta_D\left(uV-\tfrac12V^2\right)=\tfrac12\beta_X(u-V)^2.$$

Multiply by $2/\beta_X$ and use $2uV-V^2=u^2-(u-V)^2$:

$$r\left[u^2-(u-V)^2\right]=(u-V)^2
\quad\Longrightarrow\quad
(u-V)^2=\frac{r}{1+r}\,u^2 .$$

X1 conducts only for $u-V>0$, which selects the positive root:

$$\boxed{V_{\rm read}=(V_{DD}-V_{Tn})\left[1-\sqrt{\frac{r}{1+r}}\,\right]}$$

The result lies between 0 and $u$, so D1 is indeed in the linear region.

Now impose $V_{\rm read}\le V_{Tn}$. This means $u\sqrt{r/(1+r)}\ge u-V_{Tn}$. Both sides are positive because $V_{DD}>2V_{Tn}$, so squaring preserves the inequality:

$$r\,u^2\ge(1+r)(u-V_{Tn})^2 .$$

Collecting the terms in $r$ gives the cell-ratio condition

$$\boxed{r\ge r_{\min}=\frac{(V_{DD}-2V_{Tn})^2}{V_{Tn}(2V_{DD}-3V_{Tn})}}$$

### Write level

Let A again sit at $V$, now with its bitline at 0. The bitline end of X1 is the source. Its overdrive is $u$ and its drain-source voltage is $V$, so X1 is in the linear region for $V\le u$. P1 has overdrive $w$ and source-drain voltage $V_{DD}-V$. It is saturated when $V_{DD}-V\ge w$, that is, when $V\le|V_{Tp}|$. In that range

$$\beta_X\left(uV-\tfrac12V^2\right)=\tfrac12\beta_Pw^2
\quad\Longrightarrow\quad
V^2-2uV+pw^2=0 .$$

The root with $V\le u$ carries the minus sign:

$$\boxed{V_{\rm write}=(V_{DD}-V_{Tn})-\sqrt{(V_{DD}-V_{Tn})^2-p\,(V_{DD}-|V_{Tp}|)^2}}$$

The formula holds when its value does not exceed $|V_{Tp}|$.

To obtain a bound on $p$, choose a target level $V_*$ that is below $V_M$, below $u$ and no higher than $|V_{Tp}|$. The demand $V_{\rm write}\le V_*$ means $\sqrt{u^2-pw^2}\ge u-V_*$. Squaring gives

$$\boxed{p\le\frac{V_*(2u-V_*)}{w^2}}$$

The choice $V_*=\min(V_{Tn},|V_{Tp}|)$ meets all three requirements, since $V_{Tn}<V_M$ and $V_{Tn}<u$. It gives a sufficient condition that does not require the trip point to be computed.

## Second derivation: a linear divider hidden in the channel

This route starts inside the transistors and does not use the two-region terminal law. Let $v$ be the local channel voltage, and $x$ the position along the current path, counted from ground. In an n-channel device with its gate at $V_{DD}$, the mobile charge per area has magnitude $C(u-v)$ for $v<u$, and is zero for $v\ge u$. I write this as $C(u-v)_+$. In the gradual-channel picture the drift current toward ground is

$$I=\mu CW\,(u-v)_+\frac{dv}{dx}.$$

Replace $x$ by a scaled length $s$ with $ds=dx/(\mu CW)$. A whole transistor then has scaled length $L/(\mu CW)=1/\beta$. Next apply the Kirchhoff transformation, which absorbs the voltage-dependent conductance into a new potential:

$$\Phi(v)=\int_0^v(u-v')_+\,dv'=
\begin{cases}\tfrac12v(2u-v), & 0\le v\le u,\\[2pt] \tfrac12u^2, & v\ge u.\end{cases}$$

The current becomes $I=d\Phi/ds$. In steady state $I$ is the same at every point of an unbranched path, so $\Phi$ rises linearly with $s$. The nonlinear transistor chain has become a linear divider with resistances $1/\beta$. Any pinched-off stretch is taken to have no length, so it adds voltage but no $\Phi$.

### Read level

The path runs from ground through D1 to node A, and through X1 to the bitline at $V_{DD}$. Both gates are at $V_{DD}$ and both thresholds are equal, so one function $\Phi(v)$ serves the whole path. It starts at 0 and ends at $\Phi(V_{DD})=u^2/2$. Node A lies at the fraction

$$\frac{1/\beta_D}{1/\beta_D+1/\beta_X}=\frac{1}{1+r}$$

of the total scaled length. Therefore

$$\tfrac12V_{\rm read}(2u-V_{\rm read})=\frac{1}{1+r}\cdot\tfrac12u^2 .$$

Subtracting both sides from $u^2/2$ gives $(u-V_{\rm read})^2=u^2\,r/(1+r)$. Since $\Phi$ at A is below its final value $u^2/2$, A lies below $u$, and the positive root reproduces the boxed read level.

The cell-ratio condition follows from the divider itself. Because $\Phi$ increases for $v<u$, the demand $V_{\rm read}\le V_{Tn}$ is equivalent to $\Phi(V_{\rm read})\le\Phi(V_{Tn})$, or

$$1+r\ge\frac{u^2}{V_{Tn}(2u-V_{Tn})}.$$

Subtracting 1 leaves $(u-V_{Tn})^2$ in the numerator. With $u=V_{DD}-V_{Tn}$ this is $r\ge r_{\min}$ as before.

### Write level

The path now runs from the bitline at 0 through X1 to node A, and through P1 to the supply. In X1 the potential rises from 0 to $\Phi_A=\tfrac12V(2u-V)$, for $V\le u$. In P1, whose gate is at 0, the hole charge per area is $C(v-|V_{Tp}|)_+$. I continue the potential through P1 with this new conductance. For $V\le|V_{Tp}|$ its rise is

$$\int_V^{V_{DD}}(v'-|V_{Tp}|)_+\,dv'=\int_{|V_{Tp}|}^{V_{DD}}(v'-|V_{Tp}|)\,dv'=\tfrac12w^2 .$$

The slope $d\Phi/ds$ is common to both devices, so the two rises are in the ratio of the scaled lengths:

$$\frac{\Phi_A}{w^2/2}=\frac{1/\beta_X}{1/\beta_P}=p
\quad\Longrightarrow\quad
V_{\rm write}(2u-V_{\rm write})=p\,w^2 .$$

Completing the square gives $(u-V_{\rm write})^2=u^2-pw^2$. With $V_{\rm write}\le u$ this is the boxed write level. Since $\Phi$ increases below $u$, the demand $V_{\rm write}\le V_*$ is $pw^2\le V_*(2u-V_*)$, which is the pull-up condition.

The divider also shows the conflict between the two operations. At fixed $\beta_D$ and $\beta_P$, a stronger access device lowers both $r$ and $p$. That raises $V_{\rm read}$ and lowers $V_{\rm write}$.

## Numbers for your cell

Take your cell with gate length 250 nm, supply 2.5 V and $r=$ 1.5. For the rest I use a model with assumed values: $V_{Tn}=$ 0.5 V, $|V_{Tp}|=$ 0.6 V and $p=$ 0.4. The overdrives are then $u=$ 2.00 V and $w=$ 1.90 V.

| Quantity | Model value | Bound |
|---|---|---|
| $V_{\rm read}$ | 0.451 V | at most $V_{Tn}=$ 0.5 V |
| $r$ | 1.5 | at least 1.29 |
| $V_{\rm write}$ | 0.401 V | below $V_M=$ 0.977 V |
| $p$, with $V_*=V_{Tn}$ | 0.4 | at most 0.485 |

The model cell passes both tests. With $r=1$ the read formula would return 0.586 V. That is above $V_{Tn}$, so D2 would turn on and the premise that B stays at $V_{DD}$ would fail.

The bound on $p$ in the table ensures that D2 is off once A has settled, which is more than the trip point demands. The saturated-pull-up formula reaches the end of its range, $V_{\rm write}=|V_{Tp}|$, at $p=$ 0.565. For that $p$ and your $r$, the trip point is 1.03 V, so the write condition is still met there.

**If your threshold differs from mine.** Write $\sigma=\sqrt{r/(1+r)}$. The read condition $(V_{DD}-V_{Tn})(1-\sigma)\le V_{Tn}$ can be solved for the threshold:

$$V_{Tn}\ge V_{DD}\,\frac{1-\sigma}{2-\sigma}.$$

At your supply and cell ratio, this requires $V_{Tn}$ of at least 0.460 V.

**What this means for the layout.** Let all six devices have the same gate length and gate capacitance per area, and let D and X have the same mobility. For an assumed access width of 400 nm, the pull-down width is $W_D=rW_X=$ 600 nm. With an assumed electron-to-hole mobility ratio of 2.5, the pull-up width is $W_P=p\,(\mu_n/\mu_p)\,W_X=$ 400 nm.

Now hold $W_D$ and $W_P$ fixed and vary the access width alone. Both ratios scale as $1/W_X$. The read bound then sets the largest access width, 467 nm, and the write bound of the table sets the smallest, 330 nm. A test row of cells with different access widths would therefore probe both conditions, one at each end.

## What each route assumes

**Both routes** assume constant thresholds, so the rise of the access transistor's source has no body effect. They assume no current at or below threshold, no voltage drop along the supplies, wordline or bitlines, and levels that have settled. Both rest on current continuity, and both use the same arguments about D2 and the trip point to decide which levels are safe.

**The terminal-current route** takes the square law as given, with its linear and saturated regions and a saturation current independent of drain voltage. It needs no picture of the channel's interior. In return, the region of each transistor must be assigned first and checked afterwards. That check is the source of the restriction $V_{\rm write}\le|V_{Tp}|$.

**The channel route** assumes one-dimensional drift, a mobility independent of the field, mobile charge linear in the local channel voltage, and a pinched-off stretch of zero length. From these it obtains the levels without the terminal law. The read result also needs equal gate voltages and equal thresholds in D1 and X1, since one function $\Phi(v)$ must serve both. In the write path the function changes at node A, and the restriction $V_{\rm write}\le|V_{Tp}|$ enters as the condition that the drain end of P1 is pinched off.